Maximum loading of an epitaxy tool inferred from its queue times

1. The problem

Lots leave a pre-epitaxy clean and join the queue of a single tool that grows silicon-germanium. Growth has to start within q = 2 h of the end of the clean, and a fraction of at most ε = 0.05 of the lots may miss this limit. From recorded queue times we are to find the service rate of the tool, its present utilisation and the largest utilisation that respects the limit, each with its error.

The tool is modelled as an M/M/1 queue, with the following premises. Lots arrive as a Poisson process of rate λ. Their service times are exponentially distributed with mean 1/m and are independent of each other and of the arrivals. One lot is served at a time, in order of arrival, and the queue has no size limit. A lot that has missed the limit stays in the queue and is served like any other. Transfer from the clean takes no time, so the queue time T of a lot runs from its arrival to the start of its service. The utilisation u = λ/m is less than 1, and the queue is stationary. Times are in hours (h) and rates in lots per hour.

The data are made for the exercise. They are counts among N = 800 lots drawn from a queue-time log:

Threshold | Lots with a longer queue time
t₁ = 0.25 h | n₁ = 441
t₂ = 1.5 h | n₂ = 178
q = 2 h | n₃ = 129

We assume that the queue times of the sampled lots are independent of one another. Neither λ nor any service time has been recorded. The first two counts will fix the two parameters, and the third is kept back as a check. All inferred values belong to the model tool defined by these premises.

2. From the parameters to the queue times

Let Pⱼ be the stationary probability that j lots are present, including the one in service. Transitions from j to j + 1 balance those in the reverse direction, so λPⱼ = mPⱼ₊₁, and normalisation gives Pⱼ = (1 − u)uʲ. The tool is therefore busy with probability 1 − P₀ = u.

By the theorem that Poisson arrivals see time averages, an arriving lot finds j lots ahead of it with probability Pⱼ. If j = 0, it does not wait. If j ≥ 1, it waits for j services to end. The exponential distribution has no memory, so the remainder of the running service is distributed like a whole one. The wait is then a sum of j independent exponential times and has the Erlang density mʲ tʲ⁻¹ exp(−mt)/(j − 1)!. Weighting by Pⱼ and summing over j ≥ 1 gives the density of T for t > 0:

f(t) = u(1 − u) m exp(−mt) Σⱼ (umt)ʲ⁻¹/(j − 1)! = uθ exp(−θt),

θ = m(1 − u) = m − λ.   (1)

The fraction of lots that wait longer than t is the integral of f from t to infinity:

S(t) = u exp(−θt) = u exp[−mt(1 − u)].   (2)

Put x = mq. At fixed m, the late fraction S(q) rises from 0 to 1 as u goes from 0 to 1, and it rises strictly because ∂ ln S(q)/∂u = 1/u + x is positive. The condition S(q) ≤ ε is thus equivalent to u ≤ u_max, where u_max is the single root in this interval of

ln u_max − x(1 − u_max) = ln ε.   (3)

Exponentiating and multiplying by x exp(x) turns (3) into (x u_max) exp(x u_max) = εx exp(x). Let W be the principal branch of the Lambert function, the solution W ≥ −1 of W exp(W) = z for argument z. Then

u_max = W(ε mq exp(mq))/(mq).   (4)

We assume that a change of the release rate leaves m unchanged and keeps the arrivals Poisson. The largest admissible arrival rate is then λ_max = m u_max, and the present rate may be multiplied by at most

R = λ_max/λ = u_max/u.   (5)

3. From the counts to the parameters

One count cannot separate u from m: for every u between S(t₁) and 1, the rate m = ln[u/S(t₁)]/[t₁(1 − u)] reproduces the same S(t₁). Two counts can, because by (2) ln S is a straight line in t with intercept ln u and slope −θ. Define the two reduced data

A = ln(n₁/N),   B = ln(n₁/n₂),

and the constants Δ = t₂ − t₁ and η = t₁/Δ. Setting S(t₁) = n₁/N and S(t₂) = n₂/N gives A = ln u − θt₁ and B = θΔ, whence

θ = B/Δ,   ln u = A + ηB,   m = θ/(1 − u).   (6)

This solution is unique. It describes a stationary queue provided that n₁ > n₂ > 0 and A + ηB < 0, which make θ positive and u less than 1.

The data give A = −0.5956 and B = 0.9073, with Δ = 1.25 h and η = 0.20, and both conditions are met. The inferred parameters are

θ = 0.726 h⁻¹,   u = 0.661,   m = 2.14 lots per hour.

The arrival rate is λ = mu = 1.41 lots per hour, and (2) puts the present late fraction at S(q) = 0.155, above the tolerance ε. With x = 4.28, equations (4) and (5) give

u_max = 0.474,   λ_max = 1.02 lots per hour,   R = 0.718.

4. How the counting errors carry through

We work to first order in the deviations δ of the counts from their expected values, and we replace expected by observed counts in the resulting variances. To this order the standard error σ(ln y) of the logarithm of a quantity y is its relative standard error.

The counts n₁ and n₂ are correlated, since every lot counted in n₂ is also counted in n₁. The variables A and B remove this correlation. For independent lots, n₁ is binomial with N trials and probability p = S(t₁), so its variance is Np(1 − p). With δA = δn₁/n₁,

σ_A² = (1 − p)/(Np) = 1/n₁ − 1/N.   (7)

For a given n₁, the count n₂ is binomial with n₁ trials and probability r = S(t₂)/S(t₁). The ratio n₂/n₁ has variance r(1 − r)/n₁, and δB = −δ(n₂/n₁)/r, so

σ_B² = (1 − r)/(n₁r) = 1/n₂ − 1/n₁.   (8)

The conditional mean of n₂/n₁ is r whatever the value of n₁, and therefore δA and δB are uncorrelated. The data give σ_A = 0.0319 and σ_B = 0.0579. For each inferred quantity y we now need two sensitivities a and b, in terms of which

δ ln y = a δA + b δB,   σ(ln y)² = a²σ_A² + b²σ_B².   (9)

Differentiating (6), and writing g = u/(1 − u), gives

δ ln θ = δB/B,

δ ln u = δA + η δB,

δ ln m = δ ln θ + g δ ln u = g δA + (1/B + gη) δB.   (10)

The factor g, here 1.95, grows without bound as u approaches 1. It arises because m is obtained by dividing by the idle fraction 1 − u.

At fixed ε and q, the maximum utilisation depends on the data through m alone. The differential of (3) is (1/u_max + x) δu_max = (1 − u_max) δx, and δx = x δ ln m. Hence

δ ln u_max = k δ ln m,   k = x(1 − u_max)/(1 + x u_max),   (11)

δ ln λ_max = (1 + k) δ ln m.   (12)

Here k = 0.742. Since k is positive, the relative error of λ_max exceeds that of m: a tool that is judged too fast is also judged able to run at too high a utilisation. For the ratio (5), equations (10) and (11) give

δ ln R = k δ ln m − δ ln u = c δA + (k/B + cη) δB,   c = kg − 1.   (13)

Equations (9) to (13) yield the following error budget.

Quantity | Value | a | b | Relative standard error
θ (h⁻¹) | 0.726 | 0 | 1.10 | 0.064
u | 0.661 | 1 | 0.200 | 0.034
m (lots per hour) | 2.14 | 1.95 | 1.49 | 0.11
u_max | 0.474 | 1.45 | 1.11 | 0.079
λ_max (lots per hour) | 1.02 | 3.40 | 2.60 | 0.19
R | 0.718 | 0.447 | 0.908 | 0.054

The relative error of R is less than a third of that of λ_max. The same data thus fix the factor by which the release rate has to change more closely than they fix the new rate itself. Part of the gain comes from the correlation of the two fitted parameters. By (10), the correlation coefficient of ln u and ln m is

ρ = [gσ_A² + η(1/B + gη)σ_B²]/[σ(ln u) σ(ln m)] = 0.83,

and the first form of (13) gives

σ(ln R)² = k²σ(ln m)² + σ(ln u)² − 2kρ σ(ln m) σ(ln u).

Because ρ is positive, an overestimate of u tends to come with an overestimate of u_max, and the two partly cancel in their ratio. Dropping the last term would give 0.086 in place of 0.054.

5. The check against the third count

According to (2), the slope of ln S between t₂ and q is the same as between t₁ and t₂. With C = ln(n₂/n₃) and φ = (q − t₂)/Δ, the residual

D = C − φB

therefore has zero mean to first order. The argument that led to (8), applied one threshold further on, shows that C has variance 1/n₃ − 1/n₂ and is uncorrelated with B. It follows that

σ_D² = 1/n₃ − 1/n₂ + φ²σ_B².   (14)

The fit predicts n₂ exp(−φB) = 124 late lots against the 129 counted. The residual is D = −0.041 with σ_D = 0.052, so the third count agrees with a single exponential tail to within one standard error. This checks the shape of the tail. The identification of its intercept with the utilisation still rests on the premises of Section 1.

6. An offset between the clocks

Suppose that the clocks of the clean and of the epitaxy tool disagree, so that every recorded queue time is too long by τ, with 0 < τ < t₁. The expected fraction recorded beyond a threshold t > τ is then S(t − τ) = S(t) exp(θτ). All three expected counts are multiplied by the same factor. Consequently B, C and D are unchanged, and the check of Section 5 cannot detect the offset. The datum A rises by θτ, and (9) gives the first-order bias

δ ln y = aθτ,   (15)

which does not decrease with N.

For an assumed offset τ = 0.05 h, the bias is 0.036 in ln u, 0.071 in ln m, 0.12 in ln λ_max and 0.016 in ln R. Of these four quantities R is the least affected. Repeating the inversion with the corrected thresholds t₁ − τ and t₂ − τ, without linearising, gives m = 2.00 lots per hour and R = 0.707.

7. Two changes to the measurement

The term in δB supplies a fraction 0.93 of the variance of ln R, and B measures the slope θ. The error of θ depends on where the second threshold is placed. At fixed N and t₁ the expected second count is n₁ exp(−B), so (8) and (10) give

σ(ln θ)² = [exp(B) − 1]/(n₁B²).

This diverges both for small and for large B. Its derivative vanishes where B exp(B) = 2[exp(B) − 1], that is, where (B − 2) exp(B − 2) = −2 exp(−2). Apart from B = 0, the one real root is

B = 2 + W(−2 exp(−2)) = 1.59,

which is therefore the minimum. At the fitted θ it corresponds to t₂ = t₁ + B/θ = 2.45 h and lowers σ(ln θ) from 0.064 to 0.059.

Alternatively, suppose that λ is supplied separately and without error. Equation (1) then gives m = λ + θ, so the intercept is not needed, and

δ ln m = δθ/m = (1 − u) δB/B.

At the present estimates σ(ln m) falls from 0.11 to 0.022. By (12), λ_max and R then share the relative error 0.038. Since A no longer enters, the clock offset causes no bias.

8. The release rate

We return to the original data with correct clocks. With one standard error, the maximum loading is

u_max = 0.47 ± 0.04,

against a present utilisation of u = 0.66 ± 0.02. The estimate of ln R lies 6.1 standard errors below zero, so the release rate has to be cut.

Take the error of ln R to be normally distributed, with zero mean and the standard error found in Section 4. Multiplying the release rate by the estimated R then meets the tolerance with probability 1/2. Multiplying it instead by

R_safe = R exp[−z σ(ln R)]   (16)

meets the tolerance whenever the error of ln R is at most z σ(ln R). This has probability Φ(z), where Φ is the standard normal distribution function. A confidence of 0.95 requires z = 1.64 and gives R_safe = 0.66. At the fitted parameters the tool then runs at a utilisation of 0.43, and a fraction 0.038 of the lots waits longer than 2 h between the clean and the start of growth.